# Coherent Spinodal of a Cubic Alloy and Its Elastic Suppression, part 2

A cubic alloy with mean atomic fraction \(c_0\) of species B may separate into B-rich and B-poor regions. If the crystal stays coherent (its displacement field is continuous), their size difference costs elastic energy. How far does this lower the spinodal temperature, below which small composition waves grow?

Write \(c=c_0+u\), where \(u\) has zero mean and Fourier amplitudes \(u_{\mathbf k}\), with \(k=|\mathbf k|\) and \(\mathbf n=\mathbf k/k\). The lattice parameter \(a\) changes by the fraction \(\eta\) per unit composition. The free energy \(F\) in volume \(V\) consists of the chemical energy \(f(c)\) and gradient energy \(\kappa|\nabla c|^2\), both per volume, and the elastic energy \(F_{\rm el}\), minimized over displacements. Unless stated otherwise, \(f''\) is taken at \(c_0\), the elastic constants \(C_{11},C_{12},C_{44}\) do not depend on composition, and free surfaces are left out. Let \(K=C_{11}+2C_{12}\), \(C'=\tfrac12(C_{11}-C_{12})\) and \(\Gamma_{jl}=C_{ijkl}n_in_k\).

**Lemma 1.** Apart from a constant set by the mean strain,

\[
\frac{F_{\rm el}}V=\eta^2\sum_{\mathbf k\neq0}Y(\mathbf n)|u_{\mathbf k}|^2,
\qquad
Y(\mathbf n)=\tfrac12\left[3K-K^2\,\mathbf n\cdot\Gamma^{-1}\mathbf n\right], \tag{5}
\]

**Lemma 2.** The least value of \(Y(\mathbf n)\) is

\[
Y_{\min}=\frac{6K\mu}{K+4\mu},\qquad \mu=\min(C_{44},C'). \tag{8}
\]

It is reached along the soft directions: \(\langle100\rangle\) if \(C'\le C_{44}\), \(\langle111\rangle\) if \(C_{44}\le C'\). Below, \(Y\) without an argument means \(Y_{\min}\).

For small waves,

\[
\frac{\Delta F}{V}=\frac12\sum_{\mathbf k\neq0}S_{\mathbf k}|u_{\mathbf k}|^2+O(u^3),
\qquad
S_{\mathbf k}=f''+2\eta^2Y(\mathbf n)+2\kappa k^2. \tag{12}
\]

The chemical spinodal is \(f''=0\); the coherent spinodal is \(f''+2\eta^2Y=0\).

In the mean-field regular solution, with volume \(v\) per atom, interaction energy \(W>0\) per atom, temperature \(T\) and Boltzmann constant \(k_B\),

\[
vf=Wc(1-c)+k_BT\left[c\ln c+(1-c)\ln(1-c)\right]. \tag{13}
\]

\[
vf''=\frac{k_BT}{c(1-c)}-2W. \tag{14}
\]

**Corollary 1.** If \(W\), \(v\), \(\eta\) and the moduli do not depend on temperature, the chemical and coherent spinodals are

\[
k_BT_{\rm chem}=2c_0(1-c_0)W,\qquad
k_BT_{\rm coh}=2c_0(1-c_0)\left(W-v\eta^2Y\right), \tag{15}
\]

and elasticity lowers the spinodal by

\[
\Delta T=\frac{2c_0(1-c_0)\,v\eta^2Y}{k_B}. \tag{16}
\]

*Proof.* Set \(vf''=0\) for the first, and \(vf''+2v\eta^2Y=0\) for the second. Subtract. ∎

The chemical critical temperature, at \(c_0=\tfrac12\), is \(T_c=W/(2k_B)\). It is lowered by \(v\eta^2Y/(2k_B)\). Since \(\eta\) enters squared, it does not matter which species is larger. The shift vanishes for equal sizes and in the dilute limits. If \(v\eta^2Y\ge W\), this model has no coherent spinodal at any positive temperature, though strains may then be too large for linear elasticity.

### 7. Coherent phases after separation

Elasticity also changes the compositions at which separation ends. Lemma 1 holds for waves of any amplitude within linear elasticity, so the mean elastic energy is at least \(\eta^2Y\) times the mean of \((c-c_0)^2\). Layers normal to a soft direction reach this bound. With gradient energy neglected, one may therefore minimize the mean of \(f(c)+\eta^2Y(c-c_0)^2\). Now

\[
(c-c_0)^2=-c(1-c)+(1-2c_0)c+c_0^2 .
\]

The last two terms are linear in \(c\), and their mean is fixed by conservation. What remains is a regular solution with

\[
W^*=W-v\eta^2Y,\qquad T_c^*=\frac{W^*}{2k_B}. \tag{17}
\]

**Corollary 2.** For \(T<T_c^*\) and \(c_0\) between the two compositions below, the least free energy is that of two sets of coherent layers with \(c=(1\pm m)/2\), where \(m>0\) solves

\[
m=\tanh\left(\frac{T_c^*}{T}m\right). \tag{18}
\]

*Proof.* Equation (13) with \(W^*\) is symmetric about \(c=\tfrac12\) and has two equal minima, so the common tangent is horizontal. Its contact points satisfy \(W^*(1-2c)+k_BT\ln[c/(1-c)]=0\). Put \(c=(1+m)/2\): then \(\ln[(1+m)/(1-m)]=W^*m/(k_BT)\). The left side is \(2\,\mathrm{artanh}\,m\) and the right side is \(2T_c^*m/T\). No mean energy lies below the tangent, and the two sets of layers, in proportions fixed by \(c_0\), lie on it. ∎

Because \(T_c^*<T_c\), the coherent phases differ less in composition than unstressed phases at the same temperature.

### 8. Growth of the waves, and the gradient coefficient

Let B atoms diffuse down the gradient of the potential \(\delta F/\delta c\) with constant mobility \(M\), while mechanical equilibrium is reached much faster. By (12) the potential of a small wave has amplitude \(S_{\mathbf k}u_{\mathbf k}\). From \(\partial u/\partial t=M\nabla^2(\delta F/\delta c)\), the amplitude varies as \(e^{Rt}\) with

\[
R=-Mk^2S_{\mathbf k}=Mk^2(G-2\kappa k^2),\qquad G=-(f''+2\eta^2Y), \tag{19}
\]

where the second form holds along a soft direction. For \(G>0\), \(R\) is positive below \(k_c=\sqrt{G/2\kappa}\). Setting \(dR/d(k^2)=M(G-4\kappa k^2)\) to zero gives

\[
k_m^2=\frac G{4\kappa}=\frac{k_c^2}2,\qquad
R_{\max}=M\frac{G}{4\kappa}\cdot\frac G2=\frac{MG^2}{8\kappa}. \tag{20}
\]

Elasticity reduces \(G\). At fixed \(\kappa\) and \(M\) it lengthens the fastest-growing wave as \(G^{-1/2}\) and lowers the peak rate as \(G^2\).

A value of \(\kappa\) consistent with (13) follows from nearest-neighbour pairs on the fcc lattice. Let each unlike pair cost \(\omega\). In mean field the probability that sites \(i,j\) are unlike is

\[
c_i(1-c_j)+c_j(1-c_i)=c_i(1-c_i)+c_j(1-c_j)+(c_i-c_j)^2 .
\]

With 12 neighbours per atom, the first two terms sum to \(12\,\omega\,c(1-c)\) per atom, so \(W=12\omega\). For slow variation the last term gives \(\tfrac12\omega\sum_{\boldsymbol\delta}(\boldsymbol\delta\cdot\nabla c)^2\) per atom, where the \(\tfrac12\) shares each pair between two atoms. By cubic symmetry the sum over the 12 neighbour vectors, of squared length \(a^2/2\), is \(\tfrac{12}3\cdot\tfrac{a^2}2|\nabla c|^2=2a^2|\nabla c|^2\). Hence

\[
v\kappa=\tfrac12\cdot\frac W{12}\cdot2a^2=\frac{Wa^2}{12}. \tag{21}
\]

### 9. Example: an aluminium-based fcc film

The parameters are rough values in the regime of fcc Al–Zn: \(C_{11},C_{12},C_{44}=107,61,28\) GPa, \(a=0.405\) nm, \(\eta=-0.02\) and \(T_c=620\) K. Take \(c_0=0.40\) and an annealing temperature of 520 K.

**Penalty.** Here \(C'=(107-61)/2=23\) GPa is less than \(C_{44}\), so \(\langle100\rangle\) is soft. With \(K=229\) GPa,

\[
Y=\frac{46\times229}{107}=98.45\ \text{GPa},\qquad v=\frac{a^3}4=0.01661\ \text{nm}^3 .
\]

Since \(1\ \text{GPa nm}^3=10^{-18}\) J \(=6.24\) eV,

\[
v\eta^2Y=0.01661\times(0.02)^2\times98.45\times6.24\ \text{eV}=4.08\ \text{meV}.
\]

This is 3.8 % of \(W=2k_BT_c=106.85\) meV, and by (15) elasticity lowers the spinodal temperature by the same fraction.

**Spinodals.** With \(c_0(1-c_0)=0.24\) and \(k_B=0.08617\) meV/K,

\[
T_{\rm chem}=4\times0.24\times620=595.2\ \text{K},\qquad
\Delta T=\frac{2\times0.24\times4.082}{0.08617}=22.7\ \text{K}.
\]

The coherent spinodal is at 572.5 K. As a test of the lemmas, displacements were solved by least squares for composition fields on a periodic \(5\times5\times5\) grid, without formula (5). The least elastic stiffness found there, combined with a numerical second derivative of (13), also gave 572.46 K.

**Between the spinodals.** At 583.8 K the chemical curvature is negative and the full stiffness positive. A 10 nm wave of initial amplitude \(10^{-4}\) was followed with the nonlinear diffusion equation, the stress being taken from Hooke's law. Its value of \(R/M\), with energies per atom, was \(+1.156\) meV/nm² without elasticity and \(-2.067\) meV/nm² with it. Both agree with (19) within 0.2 %. Temperature, wavelength, \(\kappa\) and \(M\) were held fixed, so the elastic term alone turned growth into decay.

**At 520 K.** Equation (14) gives \(vf''=-27.00\) meV. Adding \(2v\eta^2Y=8.16\) meV leaves \(-18.84\) meV, so the coherent alloy is unstable. From (21), \(v\kappa=106.85\times0.405^2/12=1.461\) meV nm², and

\[
\frac{2\pi}{k_c}=2\pi\sqrt{\frac{2\times1.461}{18.84}}\ \text{nm}=2.47\ \text{nm},\qquad
\frac{2\pi}{k_m}=\sqrt2\times2.474\ \text{nm}=3.50\ \text{nm}.
\]

Without elasticity the fastest wavelength would be 2.92 nm. At equal mobility and \(\kappa\), elasticity reduces the peak rate to \((18.84/27.00)^2=0.487\) of its chemical value.

The coherent phases have \(c=0.206\) and \(0.794\), against \(0.175\) and \(0.825\) without stress. Direct minimization of the energy of two coherent layers, over their compositions and strains, gave the same coherent pair to three decimals.

With \(W\), \(Y\), \(c_0\) and temperature fixed, spinodal decomposition at 520 K would stop at

\[
|\eta|=0.02\sqrt{\frac{27.00}{8.16}}=0.036 .
\]

**Neglected elastic effects.**

- *Direction.* Waves along \([111]\) have \(Y=112.8\) GPa and would be suppressed by 26.1 K instead of 22.7 K.
- *Temperature.* If the moduli are 15 % lower at the annealing temperature, an assumed figure, the suppression falls to 19.3 K.
- *Film stress with varying moduli.* Let all moduli vary as \(1+\beta u\), and let the film have uniform in-plane strain \(p\). For waves along a \([100]\) film normal, the energy density is \(Y(1+\beta u)(p-\eta u)^2\). Its \(u^2\) coefficient is \(Y(\eta^2-2\beta p\eta)\), so the penalty of these waves changes by the fraction \(-2\beta p/\eta\). For assumed values \(\beta=0.3\) and \(p=0.002\) this is \(+6\,\%\). The sign reverses with that of \(\beta\) or \(p\). For waves along an in-plane cube axis, the same expansion to first order in \(\beta p\) gives the fraction \((2C_{12}/C_{11}-1)\beta p/\eta\), here only \(-0.4\,\%\). The softest wave sets the spinodal, so with the signs assumed here the spinodal hardly moves. With the sign of \(\beta\) or \(p\) reversed, waves along the normal become the softest, and the suppression falls by 6 %.
- *Free surfaces.* Consider a plate much thinner than the wavelength, with its faces normal to \(z\) and a wave along \(x\), both cube axes. The stresses along \(x\) and \(z\) relax to zero. Coherency along \(y\) leaves the strain \(-\eta u\), and the energy density is \(\tfrac12E_{100}\eta^2u^2\), where \(E_{100}\) is Young's modulus along a cube axis. Thus \(Y\) is replaced by \(E_{100}/2=31.35\) GPa, and the suppression is 7.2 K. The same value is reached near the free surface of a thick film. Take \(u\propto e^{kz}\cos kx\) below a surface at \(z=0\). Stress along \(y\) alone requires the total strains \(e_x=e_z=(1+\nu_{100})\eta u\) with no shear, where \(\nu_{100}\) is the Poisson ratio for a cube axis. These strains are compatible because \(\partial_x^2u+\partial_z^2u=0\). Such a wave pays \(E_{100}/2\) in place of \(Y\), and \(4\kappa k^2\) in place of \(2\kappa k^2\); at a wavelength of 50 nm the gradient term adds only 0.3 K. If the wave decays within the film, the substrate does not matter. A film with a free surface therefore first becomes unstable near that surface, about 7 K below the chemical spinodal. The suppression of 22.7 K, about three times larger, applies to waves in the interior.

**Neglected atomic effects.**

- *Discrete lattice.* At 17 atomic layers per wave, close to the fastest wavelength, the gradient energy of the pair model is 1.1 % below its continuum value.
- *Loss of coherency.* The coherent phases differ in size by about 1.2 %. Edge dislocations with Burgers vector \(a/\sqrt2\) in the interface would remove this misfit at a spacing of 24 nm, and 60° dislocations at 12 nm. Both spacings are far more than the 1.75 nm half-wavelength. This comparison of lengths suggests that early layers are coherent; it is not a calculation of when coherency is lost.
- *Fluctuations.* For the pair model without elasticity, Gaussian fluctuations have the site stiffness \(k_BT/[c(1-c)]-2W\gamma_{\mathbf q}\), where \(\gamma_{\mathbf q}\) is the average of \(\cos(\mathbf q\cdot\boldsymbol\delta)\) over neighbours. At the chemical spinodal the first term equals \(2W\), so the variance of the composition at a site is \(c(1-c)\) times the average of \(1/(1-\gamma_{\mathbf q})\) over wavevectors, which is 1.345. A site holding either A or B has variance \(c(1-c)\), so the mean-field description is inconsistent by about a third. This does not supply a corrected \(\Delta T\), but it shows that \(W\), set here through \(T_c\), is an effective parameter.

**The real alloy.** Fcc Al–Zn does have a miscibility gap with its top at roughly 620 K, and zinc contracts the aluminium lattice by about the amount assumed. The real free energy is not symmetric about \(c=\tfrac12\), so the spinodal temperatures and phase compositions above belong to the model and not to the real alloy. The stable zinc-rich phase at 520 K is hexagonal, so the fcc layers of the model are at best metastable. The elastic constants are rough values for aluminium, used here at 40 % zinc. A 10 % larger \(|\eta|\) alone would raise the suppression by 21 %, or about 5 K. Values of \(|\eta|\) near 0.026 are also quoted for this alloy and would give about 38 K in the model. In the real alloy the shift is \(2v\eta^2Y\) divided by the temperature slope of \(vf''\), which contains an excess entropy absent from (13). A suppression of some 20 to 40 K is therefore all that can be claimed for the interior of such a film, and near a free surface it is about three times smaller. The numerical output below lists the values to more digits than the real alloy warrants.

## Calculated quantities

```
INPUTS (rough, Al-Zn regime)
C11, C12, C44 = 107, 61, 28 GPa
lattice parameter = 0.405 nm
eta = -0.020 (dimensionless)
chemical critical temperature = 620 K
composition c0 = 0.40 (fraction)
annealing temperature = 520 K
ELASTIC PENALTY
volume per atom = 0.01661 nm^3
Y[100] = 98.45 GPa
Y[110] = 109.39 GPa
Y[111] = 112.82 GPa
W = 106.85 meV/atom
v eta^2 Y = 4.082 meV/atom
SPINODAL
chemical spinodal at c0 = 595.20 K
coherent spinodal at c0 = 572.46 K
same, from 3D field solution = 572.46 K
suppression at c0 = 22.74 K
coherent critical temperature = 596.32 K
AT THE ANNEALING TEMPERATURE
v f'' = -27.00 meV/atom
2 v eta^2 Y = 8.16 meV/atom
sum = -18.84 meV/atom
|eta| that stops decomposition = 0.0364
v kappa = 1.461 meV nm^2/atom
cutoff wavelength = 2.47 nm
fastest wavelength = 3.50 nm
fastest without elasticity = 2.92 nm
peak rate, with/without elasticity = 0.487
chemical phases c = 0.175, 0.825
coherent phases c = 0.206, 0.794
two-layer minimum c = 0.206, 0.794
BETWEEN THE SPINODALS (unit mobility)
temperature = 583.83 K, wave = 10 nm
simulated rate, elastic = -2.067 meV/nm^2
simulated rate, no elastic = 1.156 meV/nm^2
NEGLECTED EFFECTS
suppression for [111] waves = 26.06 K
assumed thermal softening = 15 %
suppression after softening = 19.33 K
film strain = 0.2 %
assumed d ln(modulus)/dc = 0.3
resulting change of penalty = 6.0 %
thin-plate modulus E100/2 = 31.35 GPa
thin-plate suppression = 7.24 K
lattice error of gradient term = 1.13 %
misfit between coherent phases = 1.17 %
misfit-dislocation spacing = 24.4 nm
Gaussian variance/[c(1-c)] = 1.345
```
